# Effective Work-Function Shift from a Sheet of Interface Dipoles

A metal gate, a film of high permittivity, a thin interlayer and a semiconductor follow one another along $z$. The gate surface is at $z=0$ and the semiconductor surface at $z=L$. A sheet of dipoles lies inside the insulator, with $N$ dipoles per unit area. Each consists of a charge $-q$ on the gate side and $+q$ on the semiconductor side, a distance $d$ apart along $z$. The normal moment $p=qd$ is thus positive when the positive end faces the semiconductor; for the reversed dipole, $q$ and $p$ change sign.

The insulator has a local relative permittivity $\kappa(z)$ that depends on $z$ only. The dipoles are fixed, so they do not respond to the gate voltage, and until part (e) the insulator holds no other charge. The work functions are $\Phi_m$ for the gate, in this stack before the sheet is added, and $\Phi_s$ for the semiconductor. The elementary charge is $e>0$. The effective work function $\Phi_{\rm eff}$ is the value that makes $eV_{FB}=\Phi_{\rm eff}-\Phi_s$ give the flat-band voltage $V_{FB}$ of the stack without net insulator charge.

The worked example takes round model parameters: a film with $\kappa_h=20$ and thickness $t=2$ nm, an interlayer with $\kappa_l=4$ and thickness 1 nm, $N=5\times10^{14}$ cm$^{-2}$, $q=0.1e$, $d=0.2$ nm, $\Phi_m=4.6$ eV and $\Phi_s=5.0$ eV. The sheet is centred on the boundary between film and interlayer. Most values quoted below are in the numerical output or follow from it by simple arithmetic; the instability thresholds in part (g) require further lattice sums, which are stated there.

## (a) The potential step

**Find the potential difference across the insulator at flat band, and identify the permittivity that belongs in Helmholtz's relation.**

**Solution.** Start from $\nabla\cdot\mathbf D=\rho$, where $\rho$ is the charge density of the dipole ends, and average over the plane. The lateral derivatives average to zero over a large area. Because $\kappa$ does not vary in the plane, the average of $\kappa E_z$ is $\kappa$ times the average of $E_z$. With $D$, $E$, $\rho$ and $\phi$ now denoting averages,

$$\frac{dD}{dz}=\rho,\qquad D=\varepsilon_0\kappa E,\qquad E=-\frac{d\phi}{dz}.$$

At flat band the semiconductor has no surface charge, so $D(L)=0$. Integrating from $z$ to $L$ gives

$$D(z)=-\int_z^L\rho(z')\,dz'.$$

Let the negative charges lie at $z_-$ and the positive ones at $z_+=z_-+d$. For $z>z_+$ there is no charge left to cross and $D=0$. For $z_-<z<z_+$ only the positive plane remains, so $D=-Nq$. For $z<z_-$ both planes are included; they cancel, and again $D=0$. The field is confined to the space between the charges, where it points towards the gate.

The potential rise from gate to semiconductor is therefore

$$\Delta=\phi(L)-\phi(0)=-\int_0^L E\,dz=\frac{Nq}{\varepsilon_0}\int_{z_-}^{z_+}\frac{dz}{\kappa(z)}.$$

Multiplying and dividing by $d$ puts this in Helmholtz's form:

$$\boxed{\Delta=\frac{Np}{\varepsilon_0\kappa_i},\qquad \frac1{\kappa_i}=\frac1d\int_{z_-}^{z_+}\frac{dz}{\kappa(z)}}$$

The interfacial permittivity $\kappa_i$ is a harmonic mean, since the same $D$ crosses every layer between the charges and the voltages add. The permittivity outside that region does not enter, because there is no field there. Nor does the distance to either electrode.

A local permittivity that varies within a few tenths of a nanometre is a continuum model. Where it is not trustworthy, $\kappa_i$ is best regarded as a parameter of the interface.

## (b) From the step to the work function

**Relate $\Delta$ to $\Phi_{\rm eff}$, with its sign. Does the shift persist away from flat band?**

**Solution.** The local vacuum level is $-e\phi$ up to a common constant. Let $\phi_g$ be the potential at the gate and $\phi_b$ that in the semiconductor bulk. The Fermi levels lie one work function below the respective vacuum levels:

$$E_{F,g}=-e\phi_g-\Phi_m,\qquad E_{F,s}=-e\phi_b-\Phi_s.$$

A gate voltage $V_G$ lowers the electron energy in the gate, so $E_{F,g}-E_{F,s}=-eV_G$. Substitution gives

$$V_G=\phi_g-\phi_b+\frac{\Phi_m-\Phi_s}{e}.$$

At flat band the potential is constant within the semiconductor, hence $\phi_g-\phi_b=-\Delta$ and

$$V_{FB}=\frac{\Phi_m-\Phi_s}{e}-\Delta.$$

Comparison with the definition of $\Phi_{\rm eff}$ yields

$$\boxed{\Phi_{\rm eff}=\Phi_m-e\Delta=\Phi_m-\frac{eNp}{\varepsilon_0\kappa_i}}$$

A positive end facing the semiconductor lowers the effective work function; the opposite orientation raises it.

Away from flat band, let $D_s=D(L)$ and let $\psi_s=\phi(L)-\phi_b$ be the surface potential. Integrating $dD/dz=\rho$ now gives $D(z)=D_s-\int_z^L\rho\,dz'$. The first term adds $D_s\int_0^L dz/(\varepsilon_0\kappa)=D_s/C_i$ to the voltage across the insulator, where $C_i$ is its capacitance per area. Thus

$$V_G=\frac{\Phi_m-\Phi_s}{e}-\Delta+\psi_s+\frac{D_s}{C_i}.$$

The semiconductor fixes $D_s$ as a function of $\psi_s$, without reference to the dipoles. At every $\psi_s$ the gate voltage is therefore displaced by the same $-\Delta$. The threshold voltage moves by as much as the flat-band voltage. This fails if the dipoles turn or stretch in the applied field, or if their charges exchange electrons with an electrode.

## (c) Numbers for the stack

**Evaluate the shift for both orientations. How sensitive is it to the position of the sheet?**

**Solution.** The moment is $p=3.204\times10^{-30}$ C m, or 0.961 D. The moment per area is $Np=1.602\times10^{-11}$ C/m, and $Np/\varepsilon_0=1.810$ V would be the step without any screening. Half of the separation lies in each insulator, so

$$\frac1{\kappa_i}=\frac12\left(\frac1{20}+\frac14\right)=0.15,\qquad \kappa_i=6.67,$$

$$\Delta=\frac{1.810\ \text{V}}{6.67}=0.271\ \text{V}=271\ \text{mV}.$$

A numerical solution of Poisson's equation for the whole stack gives the same step. The effective work function becomes $4.60-0.27=4.33$ eV, and the flat-band voltage moves from $-0.400$ V to $-0.671$ V. Reversing the dipoles gives $\Phi_{\rm eff}=4.87$ eV.

The two halves contribute unequally: $0.905/20=0.045$ V in the film and $0.905/4=0.226$ V in the interlayer. The latter drop, over 0.1 nm, is a mean field of about 23 MV/cm, above the roughly 10 MV/cm at which a bulk oxide such as SiO$_2$ breaks down. It is an atomic-scale field, and using linear bulk permittivities for it is an assumption of the model. The arithmetic mean, $\kappa=12$, would give 0.151 V, which is 44% below the correct step of this model.

If the sheet moved by $d/2=0.1$ nm to lie wholly in the interlayer, the step would be $1.810/4=0.452$ V. Wholly in the film, it would be $1.810/20=0.090$ V. Moving the centre of the sheet by 0.2 nm, from one side of the boundary to the other, thus changes the step by a factor of five, although the distance from the electrodes does not matter.

## (d) Which moment belongs in the formula?

**Calculate the polarization induced between the charges. What permittivity should accompany a moment that already includes it?**

**Solution.** Between the charges $E=-Nq/(\varepsilon_0\kappa)$, so the insulator's polarization is

$$P=\varepsilon_0(\kappa-1)E=-Nq\left(1-\frac1\kappa\right).$$

Its integral is the induced moment per area:

$$\int P\,dz=-Nq\left(d-\int_{z_-}^{z_+}\frac{dz}{\kappa}\right)=-Np\left(1-\frac1{\kappa_i}\right).$$

Adding the bare moment $Np$ leaves the total moment per area

$$m_{\rm tot}=Np-Np\left(1-\frac1{\kappa_i}\right)=\frac{Np}{\kappa_i}=\varepsilon_0\Delta.$$

The same step may therefore be written with the bare moment and $\kappa_i$, or with the total moment and a permittivity of one. In the example the induced moment is $-0.85$ times the bare one, and $m_{\rm tot}=2.403\times10^{-12}$ C/m. Division by $\varepsilon_0$ alone returns 0.271 V. A further division by 6.67 would count the screening twice and give 0.041 V.

This matters when a moment comes from a calculated charge density. If that density includes the full response of the surroundings, no additional permittivity belongs in the relation.

## (e) Diffuse charges, graded permittivity and net charge

**First let the charges have a finite width and the permittivity a smooth profile. Then let the sheet carry a small net charge. How can the two contributions to the flat-band shift be separated?**

**Solution.** For a neutral but diffuse sheet, define the fraction of charge still to be crossed,

$$\lambda(z)=\frac1{Nq}\int_z^L\rho(z')\,dz'.$$

At flat band $D=-Nq\lambda$. Let $d$ now be the distance between the centroids of the positive and negative distributions. Integrating by parts, with $\lambda=0$ at both ends,

$$\int_0^L\lambda\,dz=-\int_0^L z\frac{d\lambda}{dz}\,dz=\frac1{Nq}\int_0^L z\rho\,dz=d.$$

The weight $w=\lambda/d$ is therefore normalized to one, and

$$\Delta=\frac{Nq}{\varepsilon_0}\int_0^L\frac{\lambda}{\kappa}\,dz=\frac{Np}{\varepsilon_0}\int_0^L\frac{w(z)}{\kappa(z)}\,dz.$$

The integral replaces $1/\kappa_i$ of part (a).

As an example, give each charge plane a Gaussian profile of standard deviation 0.03 nm, and let $\kappa=12-8\tanh[(z-t)/\ell]$ with $\ell=0.05$ nm. This yields $\kappa_i=8.82$ and $\Delta=0.205$ V, 24% below the abrupt case.

The reduction comes from the grading. The two charge distributions are mirror images of opposite sign, so $w$ is even about the boundary. Points at equal distances on either side have permittivities $12+\delta$ and $12-\delta$, with $0\le\delta\le8$, and their mean inverse is

$$\frac12\left(\frac1{12+\delta}+\frac1{12-\delta}\right)=\frac{12}{144-\delta^2}.$$

This increases with $\delta$ and equals 0.15 at $\delta=8$, the abrupt value. A graded profile has $\delta<8$ near the boundary and therefore a smaller average inverse. Widening the charges symmetrically at an abrupt boundary would leave 0.15 unchanged.

Now return to the sharp sheet and add a net areal charge $\sigma$ at the boundary $z=t$. At flat band it adds $-\sigma$ to $D$ between the gate and the boundary, and nothing beyond it. The resulting flat-band shift is

$$\delta V_{FB}=\int_0^L\frac{D}{\varepsilon_0\kappa}\,dz=-\Delta-\frac{\sigma t}{\varepsilon_0\kappa_h}.$$

The net charge has a lever arm that grows with the film thickness; the dipole does not. A net charge of 1% of $Nq$, $\sigma=5\times10^{11}\,e$/cm$^2$, placed at the boundary gives these shifts:

| Film thickness (nm) | $\delta V_{FB}$ (V) |
|---|---|
| 2 | −0.2805 |
| 4 | −0.2895 |
| 6 | −0.2986 |

The slope is $-4.52$ mV/nm, and extrapolation to zero film thickness recovers the dipole part, $-0.271$ V.

The intercept has this meaning only under the stated conditions. If the same excess sat on the positive plane, 0.1 nm inside the interlayer, the intercept would be $-0.274$ V. A charge $\sigma'$ at the semiconductor surface would add $-\sigma' t_l/(\varepsilon_0\kappa_l)$ to it, where $t_l$ is the interlayer thickness. A uniform volume charge $\rho_0$ in the film would add a quadratic term, $-\int_0^t\rho_0z\,dz/(\varepsilon_0\kappa_h)=-\rho_0t^2/(2\varepsilon_0\kappa_h)$. Finally, a dipole sheet at the gate surface also gives a thickness-independent shift, so the intercept cannot tell where a dipole sits.

## (f) How far away is the sheet uniform?

**Replace the sheet by point dipoles on a square lattice of spacing $a=N^{-1/2}$ in vacuum. How fast does the lateral variation die out?**

**Solution.** The moment per area is a lattice of delta functions, with Fourier series $Np\sum_{\mathbf G}e^{i\mathbf G\cdot\mathbf r}$. Here $\mathbf r$ lies in the plane and $\mathbf G$ runs over the reciprocal lattice. Off the plane each component of the potential satisfies Laplace's equation, so it varies as $e^{-G|z|}$, with $z$ now measured from the sheet. It is odd in $z$ and jumps by $Np/\varepsilon_0$ at the plane. Consequently, at height $h$,

$$\phi(\mathbf r,h)-\phi(\mathbf r,-h)=\frac{Np}{\varepsilon_0}\sum_{\mathbf G}e^{-Gh}\cos(\mathbf G\cdot\mathbf r).$$

The term $\mathbf G=0$ is Helmholtz's step for $\kappa_i=1$. The next four vectors have $G=2\pi/a$. Their cosines are $+1$ above a dipole and $-1$ above the centre of a cell, so the leading difference between these places is $8e^{-2\pi h/a}$ in units of $Np/\varepsilon_0$.

Direct summation over the dipoles gives $1.50\times10^{-2}$ at $h=a$ and $6.5\times10^{-4}$ at $h=1.5a$, in agreement with this law. For dipoles of finite length $d$ the leading term gains a factor $\sinh(\pi d/a)/(\pi d/a)$, which is 1.36 for the sheet of part (c). The summed step at $1.5a$ is 0.998 rather than one. The sum covers a finite disc, and the omitted outer dipoles would all add to the step.

An irregular arrangement also has components of smaller $G$, which reach farther. The potential then varies from place to place at larger distances, while its average step is unchanged.

## (g) Permittivity from the dipoles themselves

**Let each dipole on the vacuum lattice have the moment $p_0$ when isolated and a polarizability volume $\alpha'$ for fields along $z$; neglect lateral polarization. Find the self-consistent step and its dependence on $N$.**

**Solution.** At a lateral distance $r$ from a dipole, in its midplane, the normal field of its two charges is

$$E_z=\frac{q}{4\pi\varepsilon_0}\,\frac{-d/2-d/2}{(r^2+d^2/4)^{3/2}}\simeq-\frac{p}{4\pi\varepsilon_0r^3}\qquad(r\gg d).$$

The neighbours thus oppose the moment. Summing over the lattice gives

$$E_{\rm loc}=-\frac{CN^{3/2}p}{4\pi\varepsilon_0},\qquad C=\sum_{(m,n)\ne(0,0)}\frac1{(m^2+n^2)^{3/2}}=9.034.$$

The induced moment is $4\pi\varepsilon_0\alpha'E_{\rm loc}$, so

$$p=p_0-C\alpha'N^{3/2}p\quad\Rightarrow\quad p=\frac{p_0}{1+C\alpha'N^{3/2}}.$$

Since $p$ now includes the induced part, part (d) requires $\Delta=Np/\varepsilon_0$:

$$\boxed{\Delta=\frac{Np_0}{\varepsilon_0\kappa_i},\qquad\kappa_i=1+C\alpha'N^{3/2}}$$

This $\kappa_i$ describes dipoles in vacuum and replaces the continuum value of part (a). The two should not be multiplied: a polarizable host would also alter the field between neighbours, which was calculated here without a host.

At low density $\Delta$ is proportional to $N$. With $x=C\alpha'N^{3/2}$, for which $dx/dN=3x/(2N)$,

$$\frac{d}{dN}\left(\frac N{1+x}\right)=\frac{1+x-\tfrac32x}{(1+x)^2}=\frac{1-x/2}{(1+x)^2}.$$

The step is largest at $x=2$, where $\kappa_i=3$. Just beyond this point added dipoles weaken the others by more than they contribute.

The formula cannot be followed to $x\gg1$, because it assumes equal moments. For a checkerboard modulation of the moments, the lattice sum $C$ is replaced by $-2.646$. The uniform solution is therefore unstable once $2.646\,\alpha'N^{3/2}>1$, or $x>3.41$. If the dipoles were equally polarizable in the plane, lateral moments could also form, in head-to-tail rows of alternating direction. Their neighbours' field supports them, with a lattice sum of 5.099, so they would appear spontaneously at $x=9.034/5.099=1.77$, before the maximum is reached.

Take $\alpha'=0.003$ nm$^3$ and let $p_0$ equal the moment of part (c):

| $N$ (cm$^{-2}$) | $\kappa_i$ | $\Delta$ (V) |
|---|---|---|
| $1\times10^{14}$ | 1.03 | 0.352 |
| $2\times10^{14}$ | 1.08 | 0.672 |
| $5\times10^{14}$ | 1.30 | 1.389 |
| $1\times10^{15}$ | 1.86 | 1.949 |

In this point-dipole model, a tenfold increase in density raises the step by a factor of only 5.5. The last row is approximate for dipoles of length 0.2 nm, since the spacing there is only 0.316 nm; allowing for the length raises the step by several per cent. The local field there is about 44 MV/cm, so a constant $\alpha'$ is also an idealization. At $10^{15}$ cm$^{-2}$ the formula gives $p/p_0=1/1.857=0.5385$. Solving the coupled equations for finite clusters and extrapolating the central moment to infinite size gives 0.5386.

The maximum, 2.12 V, lies at $1.76\times10^{15}$ cm$^{-2}$. There the spacing is 0.238 nm, barely more than the charge separation of 0.2 nm, so the condition $r\gg d$ fails for near neighbours. The sublinear growth at lower density is the sounder prediction; the position and height of the maximum belong to the point-dipole model.

## Values computed for the example and the checks

```
Dipole density: 5.0e+14 cm^-2
Charge of each end: 0.10 e
Charge separation: 0.20 nm
Bare moment: 3.2044e-30 C m = 0.9606 D
Film: kappa 20, thickness 2.0 nm
Interlayer: kappa 4, thickness 1.0 nm
Bare areal moment N p: 1.6022e-11 C/m
Step for kappa_i = 1: 1.8095 V
Interfacial permittivity (harmonic): 6.6667
Step from formula: 0.2714 V
Step from Poisson solution: 0.2714 V
Same step: 271.4 mV
Arithmetic-mean permittivity: 12.0
Wrong step from arithmetic mean: 0.1508 V
Induced / bare areal moment: -0.8500
Total areal moment: 2.4033e-12 C/m
Gate work function: 4.60 eV
Semiconductor work function: 5.00 eV
Effective work function: 4.3286 eV
Effective work function, reversed: 4.8714 eV
Flat-band voltage without dipoles: -0.4000 V
Flat-band voltage with dipoles: -0.6714 V
Smeared charges: standard deviation 0.03 nm
Graded kappa: tanh length 0.05 nm
Smeared, graded case: kappa_i 8.8224
Smeared, graded case: step 0.2051 V
Net charge (1% imbalance): 5.0e+11 e/cm^2
Film 2 nm: flat-band shift -0.2805 V
Film 4 nm: flat-band shift -0.2895 V
Film 6 nm: flat-band shift -0.2986 V
Slope with film thickness: -4.524 mV/nm
Intercept at zero film thickness: -0.2714 V
Lattice sum, step at 1.5 spacings: 0.9978 N p/eps0
Ripple in step at 1.0 spacings: 1.50e-02 N p/eps0
Ripple in step at 1.5 spacings: 6.46e-04 N p/eps0
Lattice constant C: 9.0336
Polarizability volume: 0.0030 nm^3
Vacuum lattice N=1e+14 cm^-2: kappa_i 1.0271, step 0.3524 V
Vacuum lattice N=2e+14 cm^-2: kappa_i 1.0767, step 0.6723 V
Vacuum lattice N=5e+14 cm^-2: kappa_i 1.3030, step 1.3887 V
Vacuum lattice N=1e+15 cm^-2: kappa_i 1.8570, step 1.9489 V
Cluster moment ratio at 1e15 cm^-2: 0.5386
Formula moment ratio at 1e15 cm^-2: 0.5385
Density of largest step: 1.759e+15 cm^-2
Lattice spacing there: 0.2384 nm
Largest step: 2.1224 V
```
